# Three Million Failure-Free Tests to Demonstrate One Part per Million: verification in Python

```python
"""
Result under test: to demonstrate failure probability p < p0 at confidence
1-a from independent pass/fail tests, at least
    n = ceil( ln(a) / ln(1-p0) )  ~  ln(1/a)/p0
tests are needed, all without failure.
p0: failure probability to be excluded; a: allowed error rate.
The example is a SiO2 gate oxide with rough typical parameters. The program
also sizes errors of acceleration, temperature, lot variation, detection,
and wearout by tunnelling charge during the stress.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import binom

rng = np.random.default_rng(12345)
p0 = 1e-6
a = 0.05


def trials_for(probability, error=a):
    return int(np.ceil(np.log(error) / np.log1p(-probability)))


# Smallest count, found by multiplying survival probabilities one by one.
n = trials_for(p0)
survival, count = 1.0, 0
while survival > a:
    survival *= 1.0 - p0
    count += 1
assert count == n
n_series = np.log(1 / a) * (1 / p0 - 0.5)
assert 0 <= n - n_series < 1.001

# Simulated position of the first failure in a long sequence of tests.
first_failure = rng.geometric(p0, 200000)
simulated_pass = np.mean(first_failure > n)
assert abs(simulated_pass - a) < 0.0025

# One failure allowed: Poisson equation checked with the binomial sum.
x_one = brentq(lambda x: np.exp(-x) * (1 + x) - a, 1, 10)
n_one = int(np.ceil(x_one / p0))
assert abs(binom.cdf(1, n_one, p0) - a) < 1e-6

# Chance that good devices pass.
pass_tenth = np.exp(-n * p0 / 10)
p_good = -np.log(0.95) / n
assert abs(np.mean(rng.geometric(p0 / 10, 200000) > n) - pass_tenth) < 0.005
assert abs(np.mean(rng.geometric(p_good, 200000) > n) - 0.95) < 0.0025

# Weakest-link area law: random defects on cells grouped into blocks.
cells, block = 200000, 50
hit = np.zeros(cells, dtype=bool)
hit[rng.integers(0, cells, 4000)] = True
block_failed = hit.reshape(-1, block).any(axis=1).mean()
assert abs(block_failed - (1 - (1 - hit.mean()) ** block)) < 0.03
area_ratio = 100
n_pooled = int(np.ceil(n / area_ratio))

# Oxide example; fields in MV/cm, acceleration in decades per MV/cm.
thickness_nm = 7.0
field_use, field_test, field_strong = 5.0, 7.0, 8.0
decades = 1.0
decades_low = 0.8
life_years = 10.0
life_hours = life_years * const.Julian_year / 3600
temperature = 398.0
temperature_hot = 423.0
activation_eV = 0.7
slope_early = 0.5
gate_area_cm2 = 1e-4
acceleration = 10 ** (decades * (field_test - field_use))
stress_hours = life_hours / acceleration

# Fraction of life really represented when an assumption is wrong.
r_field = 10 ** ((decades_low - decades) * (field_test - field_use))
k_eV = const.k / const.e
r_hot = np.exp(-activation_eV / k_eV * (1 / temperature - 1 / temperature_hot))
n_field = n * r_field ** (-slope_early)
n_hot = n * r_hot ** (-slope_early)
r_long = 10.0
n_long = n * r_long ** (-slope_early)

# Weibull law tested by simulated lives, at a larger p0 to keep it small.
p_demo = 0.01
scale = 1 / (-np.log1p(-p_demo)) ** (1 / slope_early)  # life is 1
for r in (r_field, r_hot, r_long):
    n_demo = int(round(np.log(a) / np.log1p(-p_demo) * r ** (-slope_early)))
    passed = 0
    for _ in range(10):
        lives = scale * rng.weibull(slope_early, (1000, n_demo))
        passed += np.sum(lives.min(axis=1) > r)
    assert abs(passed / 10000 - a) < 0.012  # sampling error, rounded n

# Lots with gamma-distributed failure probability, mean p0.
lot_shape = 1.0


def total_for_lots(lots):
    c = lots * lot_shape
    return c * (a ** (-1 / c) - 1) / p0


def lot_zero_probability(size):
    # lot_shape = 1: exponential density in y = p/p0
    return quad(lambda y: np.exp(-y + size * np.log1p(-y * p0)),
                0, 60, epsabs=1e-12, limit=200)[0]


n_lots = {lots: total_for_lots(lots) for lots in (3, 30)}
for lots, total in n_lots.items():
    assert abs(lot_zero_probability(total / lots) ** lots - a) < 1e-5

# Missed failures: sum over the true number of failures.
detected = 0.9
n_detect = trials_for(detected * p0)
k = np.arange(80)
unseen = np.sum(binom.pmf(k, n_detect, p0) * (1 - detected) ** k)
assert abs(unseen - a) < 1e-6

# Tunnelling through a triangular barrier, SI units inside.
barrier_eV = 3.1
mass_ratio = 0.42
phi = barrier_eV * const.e
mass_ox = mass_ratio * const.m_e
kT = const.k * temperature


def wkb_exponent(energy, force):
    return (4 * np.sqrt(2 * mass_ox) * (phi - energy) ** 1.5
            / (3 * const.hbar * force))


def tunnel_current(field):
    """Current density in A/cm2; energy is measured from the Fermi level."""
    force = const.e * field * 1e8
    energy = np.linspace(-1.5, 1.5, 30001) * const.e
    supply = kT * np.logaddexp(0, -energy / kT)
    integrand = np.exp(-wkb_exponent(energy, force)) * supply
    step = energy[1] - energy[0]
    integral = step * (integrand.sum() - 0.5 * (integrand[0] + integrand[-1]))
    prefactor = const.e * const.m_e / (2 * np.pi**2 * const.hbar**3)
    return prefactor * integral * 1e-4


def closed_current(field):
    force = const.e * field * 1e8
    width = const.hbar * force / (2 * np.sqrt(2 * mass_ox * phi))
    y = np.pi * kT / width
    cold = (const.e * force**2 * const.m_e
            / (8 * np.pi * const.h * phi * mass_ox))
    return cold * np.exp(-wkb_exponent(0, force)) * y / np.sin(y) * 1e-4


charge_median = 10.0
slope_wear = 5.0
wear = {}
for field in (field_test, field_strong):
    force = const.e * field * 1e8
    exit_length = phi / force
    assert exit_length < thickness_nm * 1e-9
    direct = quad(lambda s: 2 * exit_length / const.hbar
                  * np.sqrt(2 * mass_ox * phi * (1 - s)), 0, 1)[0]
    assert abs(direct / wkb_exponent(0, force) - 1) < 1e-6
    current = tunnel_current(field)
    # The closed form linearises the exponent; a few percent is expected.
    assert abs(closed_current(field) / current - 1) < 0.06
    hours = life_hours / 10 ** (decades * (field - field_use))
    charge = current * hours * 3600
    fraction = -np.expm1(-np.log(2) * (charge / charge_median) ** slope_wear)
    wear[field] = (hours, current, charge, n * fraction)
# Half of the devices must have failed at the median charge.
draws = charge_median / np.log(2) ** (1 / slope_wear) \
    * rng.weibull(slope_wear, 200000)
assert abs(np.median(draws) / charge_median - 1) < 0.01

print(f"p0 = {p0:.1e}; allowed error a = {a:.2f}; ln(1/a) = {np.log(1/a):.4f}")
print(f"Minimum tests, zero failures: {n}")
print(f"Series estimate: {n_series:.3f} tests")
print(f"Simulated pass fraction at p0: {simulated_pass:.4f}")
print(f"One failure allowed: x = {x_one:.4f}, n = {n_one} tests")
print(f"Pass chance if p = p0/10: {pass_tenth:.3f}")
print(f"p for 95 percent pass chance: {p_good:.3e}; p0/p = {p0/p_good:.1f}")
print(f"Oxide thickness: {thickness_nm:.1f} nm; temperature: {temperature:.0f} K")
print(f"Use field: {field_use:.1f} MV/cm; test field: {field_test:.1f} MV/cm")
print(f"Field acceleration: {decades:.1f} decade per MV/cm")
print(f"Life: {life_years:.0f} years = {life_hours:.0f} h")
print(f"Acceleration factor: {acceleration:.0f}; stress: {stress_hours:.1f} h")
print(f"Total stress: {n*stress_hours:.3e} device-hours")
print(f"Gate area: {gate_area_cm2:.1e} cm2; total: {n*gate_area_cm2:.1f} cm2")
print(f"Structures with {area_ratio} times the area: {n_pooled}")
print(f"Early-failure Weibull slope: {slope_early:.1f}")
print(f"Stress worth {r_long:.0f} lives: {n_long:.3e} tests")
print(f"True acceleration {decades_low:.1f} decade per MV/cm:")
print(f"  life fraction {r_field:.3f}, tests {n_field:.3e}")
print(f"Use at {temperature_hot:.0f} K, activation {activation_eV:.1f} eV:")
print(f"  life fraction {r_hot:.3f}, tests {n_hot:.3e}")
print(f"Lot variation, gamma shape {lot_shape:.1f}:")
for lots, total in n_lots.items():
    print(f"  {lots} lots: {total:.3e} tests in total")
print(f"Detected fraction {detected:.1f}: {n_detect} tests")
print(f"Barrier: {barrier_eV:.1f} eV; oxide mass: {mass_ratio:.2f} m_e")
print(f"Median breakdown charge: {charge_median:.1f} C/cm2")
print(f"Wearout Weibull slope: {slope_wear:.1f}")
for field, (hours, current, charge, failures) in wear.items():
    print(f"At {field:.1f} MV/cm: stress {hours:.1f} h, J = {current:.2e} A/cm2")
    print(f"  charge {charge:.3f} C/cm2, wearout failures {failures:.3g}")
    print(f"  chance of no wearout failure: {np.exp(-failures):.3g}")
print("OK")
```

Printed output:

```
p0 = 1.0e-06; allowed error a = 0.05; ln(1/a) = 2.9957
Minimum tests, zero failures: 2995731
Series estimate: 2995730.776 tests
Simulated pass fraction at p0: 0.0493
One failure allowed: x = 4.7439, n = 4743865 tests
Pass chance if p = p0/10: 0.741
p for 95 percent pass chance: 1.712e-08; p0/p = 58.4
Oxide thickness: 7.0 nm; temperature: 398 K
Use field: 5.0 MV/cm; test field: 7.0 MV/cm
Field acceleration: 1.0 decade per MV/cm
Life: 10 years = 87660 h
Acceleration factor: 100; stress: 876.6 h
Total stress: 2.626e+09 device-hours
Gate area: 1.0e-04 cm2; total: 299.6 cm2
Structures with 100 times the area: 29958
Early-failure Weibull slope: 0.5
Stress worth 10 lives: 9.473e+05 tests
True acceleration 0.8 decade per MV/cm:
  life fraction 0.398, tests 4.748e+06
Use at 423 K, activation 0.7 eV:
  life fraction 0.299, tests 5.476e+06
Lot variation, gamma shape 1.0:
  3 lots: 5.143e+06 tests in total
  30 lots: 3.150e+06 tests in total
Detected fraction 0.9: 3328590 tests
Barrier: 3.1 eV; oxide mass: 0.42 m_e
Median breakdown charge: 10.0 C/cm2
Wearout Weibull slope: 5.0
At 7.0 MV/cm: stress 876.6 h, J = 1.07e-07 A/cm2
  charge 0.338 C/cm2, wearout failures 0.0914
  chance of no wearout failure: 0.913
At 8.0 MV/cm: stress 87.7 h, J = 8.90e-06 A/cm2
  charge 2.808 C/cm2, wearout failures 3.63e+03
  chance of no wearout failure: 0
OK
```
